Appendix: How the coherency-loss threshold of Co particles in Cu responds to a change

1. The question

A coherent spherical Co particle of radius r = 4 nm lies in Cu. A prismatic dislocation loop around its equator could relieve part of the misfit. One condition is changed at a time:

(a) the radius is doubled;
(b) the misfit is halved;
(c) the bulk modulus of the particle is halved;
(d) the shear modulus of the matrix is multiplied by 1.5 at fixed Poisson ratio;
(e) the temperature is raised by 400 K.

For each change, does the loop become more or less favourable in energy, and by how much? Does the stress at the interface come closer to nucleating a loop without a defect to start from?

2. Premises and the threshold

Elasticity is linear and isotropic, and the matrix is infinite. The particle is taken to be undersized: without stress, its radius is (1 − δ) times that of its hole, with δ > 0. Both δ and the constrained strain e below are positive magnitudes. The matrix has shear modulus μ and Poisson ratio ν, and the particle has bulk modulus B.

When the two are joined, the hole shrinks by the fraction e. At distance R from the centre the matrix displacement is −e r³/R², which has zero divergence. The stresses are therefore

σ_RR = 4μe r³/R³,  σ_θθ = −2μe r³/R³.  (1)

The particle is stretched by δ − e in each direction and carries the uniform tension 3B(δ − e). Balance of radial stress at R = r gives 3B(δ − e) = 4μe, or

e = 3Bδ/(3B + 4μ) = δ/(1 + q),  q = 4μ/(3B).  (2)

Now insert a disc of thickness b, the Burgers vector, across the equator of the particle. Its rim is an interstitial prismatic loop of radius r. The matter of the disc is counted at no cost in chemical energy. The tension 4μe acts over the area πr² through the opening b, so the misfit field releases

W_rel = 4πμe b r².  (3)

The loop's own energy is calculated as if particle and matrix shared the moduli μ and ν. By mirror symmetry the plane of the loop carries no shear traction. For an opening with Fourier amplitude u_k, each half-space surface moves by u_k/2, which requires a normal traction of amplitude μk u_k/[2(1 − ν)]. The stored energy is half the product of traction and opening, integrated over the plane. A disc-shaped opening, its edge smoothed by the factor exp(−kd/2), has u_k = 2πbr J₁(kr) exp(−kd/2)/k. Hence

W_self = {πμb²r/[2(1 − ν)]} ∫₀^∞ J₁(t)² exp(−td/r) dt.  (4)

For d ≪ r, π times the integral tends to ln(8r/d) − 2. With the core constant c = ln(b/d) − 2 this becomes

W_self = μb²r L/[2(1 − ν)],  L = ln(8r/b) + c.  (5)

The loop lowers the energy when W_rel > W_self, which means

e > e_c(r) = b L/[8π(1 − ν) r].  (6)

For L > 1, e_c falls as r grows. At given e, equality in (6) then defines a critical radius r_c, above which the loop is favourable.

Nucleation is a separate matter. From (1), the largest shear stress in the matrix is (σ_RR − σ_θθ)/2 at the interface, equal to 3μe. Let the ideal shear strength be fμ. Homogeneous nucleation is taken to require

S = 3e/f ≥ 1.  (7)

The radius does not appear in (7).

3. The reference state

Compiled room-temperature constants of Cu listed by D. N. Blaschke are C11 = 168.3 GPa, C12 = 121.2 GPa and C44 = 75.7 GPa. The isotropic shear modulus is taken as the mean of the Voigt value (C11 − C12 + 3C44)/5 and the Reuss value 5(C11 − C12)C44/[4C44 + 3(C11 − C12)]. This gives μ = 47.5 GPa. With the bulk modulus B_m = (C11 + 2C12)/3, the Poisson ratio is ν = (3B_m − 2μ)/(6B_m + 2μ) = 0.345.

The other parameters are assumed: δ = 0.018, B = 190 GPa, b = 0.25 nm, d/b = 0.25 and f = 0.1. The results below therefore belong to this model of Co particles in Cu.

Equation (2) gives q = 0.333 and e = 0.0135. At r = 4 nm, L = 4.24 and the threshold is e_c = 0.0161. Since e is smaller, the loop is unfavourable: it would raise the energy by 38.4 eV. The critical radius is r_c = 5.02 nm, and S = 0.405.

4. Prediction by reasoning

A rule for r_c is useful first. At the critical radius, taking logarithms of (6) and differentiating at fixed b, ν and c gives

d ln r_c/d ln e = −m,  m = L/(L − 1).  (8)

For L > 1, m exceeds 1, so r_c responds more than proportionally. In the reference state, at r = r_c, m = 1.29. As r_c grows, L grows and m falls towards 1. Two bounds follow for s > 1:

If e is divided by s, r_c is multiplied by a factor between s and s^m.
If e is multiplied by s, r_c is multiplied by a factor below s^(−m), as long as L stays above 1.

Here m is the reference value.

(a) Radius doubled. The strain e in (2) contains no radius, so it stays the same. The ratio b/r in (6) halves, while L gains ln 2. The threshold therefore falls, but to more than half its former value:

e_c(2r)/e_c(r) = (1 + ln 2/L)/2.  (9)

The loop becomes more favourable. S does not change, so growth brings the particle no closer to homogeneous nucleation.

(b) Misfit halved. By (2), e halves, and so does S. The threshold at a given radius stays the same. The loop becomes less favourable, and r_c must rise by a factor between 2 and 2^m = 2.44.

(c) Particle bulk modulus halved. A softer particle takes up more of the misfit itself and strains the matrix less. In (2), q doubles, so e and S are divided by s = (1 + 2q)/(1 + q) = 1.25. With the reference e, s = 1 + (δ − e)/δ, which is less than 2 because part of the misfit was held in the matrix. The loop becomes less favourable, and r_c rises by a factor between 1.25 and 1.33.

(d) Matrix shear modulus multiplied by g = 1.5. A stiffer matrix might seem to favour the loop, since it raises the stress. But μ multiplies both W_rel and W_self, so it cancels from e_c. What remains is the effect on e: the stiffer matrix yields less to the particle, and e is divided by s = (1 + gq)/(1 + q) = 1.12. The loop becomes less favourable, and r_c rises by a factor between 1.12 and 1.16.

The interface shear stress 3μe does rise, by the factor g/s = 1.33. With f held fixed, however, the ideal strength rises by the larger factor g. Their ratio S therefore falls.

(e) Temperature raised by 400 K. The compiled linear expansion coefficient of Cu is α_m = 16.5 ppm/K (293 K, Kaye and Laby Online). For the particle, α_p = 13 ppm/K is assumed. Both coefficients, the moduli, b, c and f are held constant. The hole then expands more than the undersized particle, so the gap between their stress-free sizes widens. To first order in the small strains,

δ′ = δ + (α_m − α_p)ΔT.  (10)

The misfit, and with it e and S, is multiplied by s = 1.08. The loop becomes more favourable, and r_c falls to less than s^(−m) = 0.908 of its former value.

5. Calculation

For (a), the threshold falls from 0.0161 to 0.00935, a ratio of 0.582. The strain e = 0.0135 now exceeds it. The energy change on adding the loop, W_self − W_rel, passes from 38.4 eV to −247 eV. The sign has reversed: the doubled particle would lower its energy by taking the loop. S is still 0.405.

For (b) to (e), e follows from (2), and r_c is the root of e = e_c(r_c) on the branch L > 1:

Reference: e = 0.0135; r_c = 5.02 nm; S = 0.405.
(b) Misfit halved: e = 0.00675; r_c = 12.0 nm; S = 0.203.
(c) Softer particle: e = 0.0108; r_c = 6.67 nm; S = 0.324.
(d) Stiffer matrix: e = 0.0120; r_c = 5.84 nm; S = 0.360.
(e) Higher temperature: e = 0.0146; r_c = 4.56 nm; S = 0.437.

The critical radius is multiplied by 2.39 in (b), 1.33 in (c), 1.16 in (d) and 0.908 in (e). Each factor obeys the bound found by reasoning.

In (b) to (e) the particle keeps its radius of 4 nm, which remains below r_c. The loop is therefore still unfavourable in all four cases, although heating has narrowed the gap.

6. Answer

Doubling the radius and raising the temperature favour the loop. Halving the misfit, softening the particle and stiffening the matrix oppose it. Of the five changes, the doubled radius is the one that carries this particle across the energy threshold.

None of them meets the nucleation condition, since S stays below 1 throughout. At the reference moduli, (2) and (7) require a misfit of at least

δ_n = f(1 + q)/3 = 0.0444,  (11)

whatever the radius. The doubled particle thus satisfies the energy condition (6) but not the nucleation condition (7). In the model, it can remain coherent unless a loop reaches it from another source.